\section*{Orientation and spin degeneracy in the equilibrium concentration of dilute defects}

A calculation of a vacancy during an anneal gives one formation energy for each charge state. To find which charge state is the most abundant, one must decide whether the Boltzmann factors are to be compared as they stand or first multiplied by the number of orientations and spin states. In the example below, a vacancy in GaN at 1400 K, this decision reverses the order of the two leading charge states.

\section{States, energies and fixed quantities}

Let a crystal of volume $V$ have $M$ equivalent sites, with density $N=M/V$. Each site holds either the perfect host or one defect. A defect in charge state $q$ has internal states $i$, which differ in orientation or spin. Their energies $e_{qi}$ are measured from the lowest of them, so $e_{qi}\ge 0$.

The formation free energy of one labelled internal state, the lowest, is
\begin{equation}
G_q=F_q-F_{\rm host}-\sum_a \Delta n_a\mu_a+qE_F .
\label{G}
\end{equation}
Here $F_q$ and $F_{\rm host}$ include vibrations but not the entropy of choosing a site or an internal state. The defect cell contains $\Delta n_a$ more atoms of species $a$ than the host cell; for a vacancy this number is $-1$. The atoms are exchanged with reservoirs of chemical potential $\mu_a$. A defect of charge $q$, in units of the elementary charge, has given $q$ electrons to a reservoir at Fermi level $E_F$, hence the sign of the last term.

Temperature, atomic chemical potentials and Fermi level are held fixed until stated otherwise. Defects do not interact, and the host has a single internal state. If the host site had $z_0$ states, $z_q/z_0$ would replace $z_q$ below. With $\beta=1/kT$, define
\begin{equation}
z_q=\sum_i e^{-\beta e_{qi}},\qquad x_q=z_q e^{-\beta G_q}.
\label{zx}
\end{equation}
The result to be derived is
\begin{equation}
c_q=\frac{N x_q}{1+\sum_{r}x_{r}}
\;\longrightarrow\; N z_q e^{-\beta G_q}
\quad\text{for}\quad \sum_{r}x_{r}\ll1 .
\label{result}
\end{equation}

\section{First derivation: the most probable numbers}

Suppose that $n_q$ sites carry defects of charge $q$, and $n_0=M-\sum_q n_q$ sites are perfect. The sites can be assigned in $M!/(n_0!\prod_q n_q!)$ ways. Each defect then chooses its internal state independently, so the sum over the internal states of $n_q$ defects is $z_q^{n_q}$. Their common energy factor is $e^{-\beta n_qG_q}$. The total weight of the set of numbers is therefore
\begin{equation}
W=\frac{M!}{n_0!\prod_q n_q!}\prod_q x_q^{n_q}.
\label{W}
\end{equation}

Turn one perfect site into a defect of charge $q$. Then $n_0!$ becomes $(n_0-1)!$, $n_q!$ becomes $(n_q+1)!$, and one more factor $x_q$ appears:
\begin{equation}
\frac{W_{\rm after}}{W_{\rm before}}=\frac{n_0}{n_q+1}\,x_q .
\end{equation}
The ratio falls as $n_q$ grows and $n_0$ shrinks. The weight rises while the ratio exceeds one and falls afterwards, so its maximum lies where the ratio passes through one. For large $n_q$ the added 1 is negligible, and
\begin{equation}
n_q=n_0x_q .
\label{balance}
\end{equation}
Summing all sites gives $M=n_0+\sum_q n_q=n_0(1+\sum_q x_q)$. Solving for $n_0$, inserting it in (\ref{balance}) and dividing by $V$ gives (\ref{result}).

This route shows where the degeneracy acts. Since $z_qe^{-\beta G_q}=e^{-\beta(G_q-kT\ln z_q)}$, the internal states lower the effective formation free energy to
\begin{equation}
G_q^{\rm eff}=G_q-kT\ln z_q .
\label{geff}
\end{equation}
One may use $G_q^{\rm eff}$ without a prefactor, or $G_q$ with $z_q$. Using both would count the states twice.

\section{Second derivation: the sum over every site}

Now assign a state $s_j$ to every site $j$ without first fixing the number of defects. A perfect site has weight $w=1$; a defect in internal state $i$ has weight $w=e^{-\beta(G_q+e_{qi})}$. Because the energies of different sites add, their weights multiply, and the sum over all configurations factors:
\begin{align}
\Xi&=\sum_{s_1}\cdots\sum_{s_M}\prod_{j=1}^{M}w(s_j)
=\prod_{j=1}^{M}\Big[\sum_s w(s)\Big]\nonumber\\
&=\Big[1+\sum_q\sum_i e^{-\beta(G_q+e_{qi})}\Big]^M
=\Big(1+\sum_q x_q\Big)^M .
\label{Xi}
\end{align}
A configuration with $n_q$ defects contributes the factor $x_q^{n_q}$. The operation $x_q\partial/\partial x_q$ brings down $n_q$, so the mean number is
\begin{equation}
\langle n_q\rangle=x_q\frac{\partial\ln\Xi}{\partial x_q}
=\frac{Mx_q}{1+\sum_{r}x_{r}} .
\end{equation}
Division by $V$ again gives (\ref{result}). The dilute formula exceeds the full one by the fraction $\sum_r x_r$, relative to the full concentration.

The factor $z$ belongs to the dilute limit. For one charge state write $x_0=e^{-\beta G}$. The ratio of the concentration with $z$ internal states to that with one is
\begin{equation}
R=\frac{zx_0/(1+zx_0)}{x_0/(1+x_0)}
=z\,\frac{1+x_0}{1+zx_0}.
\end{equation}
It tends to $z$ when $zx_0\ll1$. When $x_0\gg1$ it tends to one, because nearly every site is already occupied and further internal states cannot add defects.

\section{What the two derivations assume}

Both derivations need independent defects, and both let each defect sample its internal states with Boltzmann weights. They differ in the quantity found. The first gives the most probable number and needs many defects; the second gives the mean for any $M$.

For one charge state, a second application of $x\,d/dx$ gives the variance:
\begin{equation}
\langle n^2\rangle-\langle n\rangle^2
=x\frac{d}{dx}\frac{Mx}{1+x}=\frac{Mx}{(1+x)^2}.
\end{equation}
Dividing its square root by the mean $Mx/(1+x)$ gives a relative spread $1/\sqrt{Mx}$. With many defects the distribution is narrow, and the most probable and mean numbers agree to small relative error.

The first derivation adapts directly to a crystal whose total number of defects is frozen, as may happen after implantation. Change one defect from charge $q$ to charge $r$ at constant total. The weight ratio is $n_qx_r/[(n_r+1)x_q]$, and setting it to one for large numbers gives
\begin{equation}
\frac{n_r}{n_q}=\frac{x_r}{x_q}
=\frac{z_r}{z_q}e^{-\beta(G_r-G_q)} .
\label{frozen}
\end{equation}
Degeneracy still controls the charge ratio, provided that electrons equilibrate, but it no longer multiplies the total. In the second derivation this constraint would require selecting the terms of $\Xi$ with the prescribed total number.

\section{Counting orientations and spins}

Let the symmetry group of the perfect site have $|\mathcal G|$ operations, of which $|\mathcal H|$ leave a particular defect configuration unchanged. If an operation $A$ produces a certain orientation, so does $AH$ for every $H$ in $\mathcal H$. Conversely, if $A$ and $B$ produce the same orientation, $A^{-1}B$ leaves the original unchanged and belongs to $\mathcal H$. Each orientation is thus produced by $|\mathcal H|$ operations, and
\begin{equation}
g_o=\frac{|\mathcal G|}{|\mathcal H|}.
\end{equation}

A cation site in wurtzite has six operations: three rotations about the hexagonal axis, including the identity, and three mirrors. A defect that singles out a basal nitrogen neighbour is unchanged by the identity and one mirror, so it has $6/2=3$ orientations. One that singles out the axial neighbour is unchanged by all six, so it has $6/6=1$. The four positions form a group of three and a group of one, with different energies in general.

Distinct configurations must be counted, not labels. On an fcc lattice each site has 12 nearest neighbours, but a pair of identical vacancies is reached from both ends. There are $12/2=6$ pairs per site.

An isolated spin multiplet contributes $2S+1$ states. If every orientation carries the same multiplet and all splittings are small compared with $kT$, then $z=g_o(2S+1)$. Two spins one half coupled by $-J\mathbf S_1\cdot\mathbf S_2$ show the effect of a splitting. From $\mathbf S_1\cdot\mathbf S_2=[S(S+1)-3/2]/2$, the triplet energy is $-J/4$ and the singlet energy is $3J/4$. For $J>0$,
\begin{equation}
z_{\rm pair}=3+e^{-J/kT}.
\label{pair}
\end{equation}
This tends to 3 for $J\gg kT$ and to 4, the product of two free doublets, for $J\ll kT$.

\section{Split levels and the slope with temperature}

When tunnelling mixes the orientations, their energies are eigenvalues of an internal Hamiltonian $H$, and $z=\mathrm{Tr}\,e^{-\beta H}$. Let $H$ have $g$ states and mean $\bar H=\mathrm{Tr}H/g$. Taking out the mean and expanding gives
\begin{align}
z&=e^{-\beta\bar H}\,\mathrm{Tr}\,e^{-\beta(H-\bar H)}\nonumber\\
&=e^{-\beta\bar H}\left[g+\tfrac12\beta^2\mathrm{Tr}(H-\bar H)^2+O(\beta^3)\right].
\end{align}
The linear term vanishes because $\mathrm{Tr}(H-\bar H)=0$. With $\sigma^2=\mathrm{Tr}(H-\bar H)^2/g$, the logarithm is
\begin{equation}
\ln z=\ln g-\beta\bar H+\tfrac12\beta^2\sigma^2+O(\beta^3).
\label{cumulant}
\end{equation}
Splittings well below $kT$ therefore change the state count little, if $\bar H$ is close to the energy from which $G$ is measured.

Degeneracy also differs from an energy in an Arrhenius plot. At fixed Fermi level and for temperature-independent $G$ and $e_i$,
\begin{align}
-\frac{d\ln c}{d\beta}
&=-\frac{d}{d\beta}\left(\ln N-\beta G+\ln\sum_i e^{-\beta e_i}\right)\nonumber\\
&=G+\frac{\sum_i e_i e^{-\beta e_i}}{\sum_i e^{-\beta e_i}}
=G+\langle e\rangle .
\label{slope}
\end{align}
With exact degeneracy all $e_i$ vanish: the prefactor rises by $z$ and the slope stays at $G$. The shift $-kT\ln z$ must not be read as a change of activation energy.

\section{Charge states and a moving Fermi level}

Consider charges $-2$ and $-3$, with subscripts 2 and 3. By (\ref{G}), $G_2$ contains $-2E_F$ and $G_3$ contains $-3E_F$, so $G_2-G_3=E_F-\varepsilon$, where $\varepsilon$ is the level at which the two are equal. Equal populations require $z_2e^{-\beta G_2}=z_3e^{-\beta G_3}$. Taking logarithms gives $\beta(E_F-\varepsilon)=\ln(z_2/z_3)$, or
\begin{equation}
E_F^{*}=\varepsilon+kT\ln\frac{z_2}{z_3}.
\label{level}
\end{equation}
The more degenerate state stays in the majority over a wider range of Fermi level.

The factor $z$ was derived at fixed $E_F$. Suppose instead that acceptors of charge $-m$ are balanced by holes alone, so that $mc=p$. For nondegenerate holes $p\propto e^{-\beta E_F}$, whereas $c\propto z e^{m\beta E_F}$. At fixed temperature and chemical potentials,
\begin{equation}
c\propto zp^{-m}\propto zc^{-m},
\qquad c\propto z^{1/(m+1)} .
\end{equation}
For $m=2$ and $z=8$ the concentration rises by $8^{1/3}=2$, not by 8. More acceptors bring more holes, which lower $E_F$ and make each acceptor costlier. If fixed donors far outnumber the defects, $E_F$ hardly moves and the factor remains close to $z$.

\section{A cation vacancy in n-type GaN}

The following are round model parameters, not computed defect energies. Take $T=1400$ K, $kT=0.1206$ eV, $N=4.4\times10^{22}$ cm$^{-3}$ and $N_D=10^{17}$ cm$^{-3}$ ionized donors. Energies are measured from the conduction-band edge. An isotropic electron mass of $0.2\,m_e$ gives the effective density $N_c=2(m kT/2\pi\hbar^2)^{3/2}=2.26\times10^{19}$ cm$^{-3}$. If the electron density equals $N_D$,
\begin{equation}
E_F=kT\ln(N_D/N_c)=-0.654\ \text{eV}.
\end{equation}

Let $G_3=0.5$ eV when $E_F=0$, and $\varepsilon=-0.7$ eV. Then
\begin{align}
G_3&=0.5+3(0.654)=2.462\ \text{eV},\\
G_2&=2.462-0.654+0.700=2.508\ \text{eV}.
\end{align}
The $3-$ state has a closed shell, so $z_3=1$. The $2-$ state has one hole of spin one half on one of the four nitrogen neighbours, with the axial position $\Delta=0.05$ eV above the basal ones:
\begin{equation}
z_2=2(3+e^{-\Delta/kT})=7.32 .
\end{equation}

With one internal state each, (\ref{result}) gives $c_2=4.1\times10^{13}$ and $c_3=6.0\times10^{13}$ cm$^{-3}$, so $3-$ leads. With all internal states, $c_2$ becomes $3.0\times10^{14}$ cm$^{-3}$ and exceeds $c_3$ fivefold. The reason is (\ref{level}): the equal-population level moves up by $kT\ln z_2=0.24$ eV to $-0.46$ eV, past the Fermi level.

The total rises from $1.0\times10^{14}$ to $3.6\times10^{14}$ cm$^{-3}$, a factor of 3.6 rather than 7.3. It is the average of $z_q$ weighted with the populations before degeneracy was included, about $0.41\times7.32+0.59\times1$. The splitting adds $\langle e\rangle=\Delta/(1+3e^{\Delta/kT})=0.009$ eV to the slope in (\ref{slope}). That slope refers to a fixed Fermi level. At fixed electron density $E_F$ moves with temperature: $c_3\propto e^{-0.5\,{\rm eV}/kT}(N_D/N_c)^3$ with $N_c\propto T^{3/2}$, so for energies fixed relative to the band edge the slope is $0.5\ {\rm eV}-\tfrac92kT=-0.04$ eV for $3-$, and likewise $1.2\ {\rm eV}-3kT+\langle e\rangle=0.85$ eV for $2-$, far below $G_q$.

The vacancies carry a negative charge density $2c_2+3c_3\approx7.8\times10^{14}$ cm$^{-3}$, or 0.8\% of the donors. To include this feedback, the neutrality condition $n+2c_2+3c_3=N_D+p$ was solved for $E_F$ with a bracketing root finder, using a hole mass of $1.5\,m_e$ and a gap of 2.8 eV. The Fermi level falls by about 0.001 eV. With donors, temperature and chemical potentials held fixed, degeneracy then multiplies $c_2$ by 7.2 and the total by 3.5.

Heavier doping changes the case. At an electron density of $10^{18}$ cm$^{-3}$, $e^{\beta E_F}$ is ten times larger, so $c_2$ rises by $10^2$ and $c_3$ by $10^3$, to $3.0\times10^{16}$ and $6.0\times10^{16}$ cm$^{-3}$ in Boltzmann statistics; the Fermi distribution raises these to $3.1\times10^{16}$ and $6.3\times10^{16}$ cm$^{-3}$. The $3-$ state leads again, and the vacancy charge is about a quarter of the electron density. Neutrality must then be solved before a concentration is quoted for given donors.

\section{Omitted effects and the real material}

Several corrections are small here. Occupied sites are a fraction $8\times10^{-9}$ of all sites. A tunnelling energy $t=0.01$ eV between all pairs of hole positions adds $3t^2$ to $\sigma^2$, and diagonalization gives a rise of about 1\% in $z_2$ at a fixed energy zero, for either sign of the tunnelling term. A field of 1 T multiplies the spin sum by $\cosh(\mu_BB/kT)$, a relative change of $10^{-7}$. For the parabolic band assumed here, numerical integration of the Fermi distribution puts the electron density 0.16\% below its Boltzmann value.

A $1-$ state has two holes. Six position pairs, treated as equivalent, and (\ref{pair}) with $J=0.05$ eV give $z_1=22$. For an assumed $2-/1-$ level at $-1.2$ eV, $c_1/c_2=(z_1/z_2)e^{-(E_F+1.2\,{\rm eV})/kT}=0.03$.

Other omissions matter more. The real conduction band is not parabolic at energies of several $kT$. If this raised $N_c$ by 10\%, the Fermi level at fixed electron density would fall, lowering $c_2$ by 17\% and $c_3$ by 25\%. In the linear (Debye--H\"uckel) approximation, screening by electrons lowers the energy of a charge of magnitude $m$ by $m^2e^2/(8\pi\epsilon\lambda)$. With relative permittivity 9 and Debye length $\lambda=24.5$ nm, this multiplies $c_2$ by 1.11 and $c_3$ by 1.28 at fixed Fermi level. At fixed electron density screening also lowers $E_F$ by about $e^2/(8\pi\epsilon\lambda)$, so $m^2$ is replaced by $m^2-m$ and the factors become 1.06 and 1.18. Nonlinear screening reduces these factors by a further 1--2\%. If donors occupy any of 12 neighbouring cation sites with an assumed binding energy of 1 eV, the ratio of bound to free $3-$ vacancies is $12(N_D/N)e^{1\,{\rm eV}/kT}=0.11$. This ratio depends exponentially on the assumed binding and reaches one at 1.27 eV. The bare Coulomb attraction of charges $+1$ and $-3$ at the cation spacing of 0.32 nm, with permittivity 9, is 1.5 eV and would give about 7. A donor on one of the four nitrogen sites, such as oxygen, with an assumed binding of 1.8 eV would give about 27. Complexes may therefore outnumber free vacancies in the real material.

Vibrations can rival the degeneracy. Suppose that 12 modes, three for each nitrogen neighbour, have quantum $\hbar\omega=0.05$ eV in the host and soften by 10\%. The concentration is multiplied by
\begin{equation}
\left[\frac{\sinh(\hbar\omega/2kT)}{\sinh(0.9\,\hbar\omega/2kT)}\right]^{12}=3.6 .
\end{equation}
This factor belongs in $G_q$; it affects the charge ratio if the two states soften differently. At fixed Fermi level, an error of 0.1 eV in $G_q$ changes $c_q$ by a factor of 2.3. The degeneracy is therefore worth including, but it does not turn uncertain formation energies into a reliable concentration.

The site density, electron mass and permittivity are rough typical values for GaN. The formation energy and levels are illustrative and depend on growth conditions and on the electronic-structure method. In an implanted device the vacancy number may be far from equilibrium, since implantation creates vacancies directly and a short anneal need not remove the excess. If, for illustration, $10^{18}$ cm$^{-3}$ remained, the total would be about 2800 times the equilibrium value found here. Equation (\ref{frozen}) would still give the charge ratios, but at a Fermi level recalculated for that vacancy density. With $10^{17}$ cm$^{-3}$ donors there is only one donor electron for every ten vacancies. The vacancies also take electrons from the valence band at 1400 K, but the Fermi level still falls far below the value used here. With the $2-/1-$ level assumed above, the $2-$ and $3-$ states then no longer lead, and the $1-$ and neutral states and the holes must be included.

Cooling raises the same issue. At 300 K the sum $z_2$ is 6.3, near its limit of 6 from three basal positions and two spins. This describes the internal populations of a vacancy held in the $2-$ state; it does not imply that the number of vacancies has followed the temperature down.
